# Retention time, critical charge and refresh scaling of a DRAM cell

## Premises and conventions

I consider a one-transistor, one-capacitor cell. The storage node has capacitance $C_s$ to a plate at fixed potential, and the bitline has capacitance $C_b$. Both are independent of voltage and temperature, and $C_s$ is due to the capacitor dielectric alone. The bitline is precharged to $V_{DD}/2$. The sense amplifier needs a bitline signal of at least $\delta V_{\min}$, also independent of temperature.

A stored 1 is a node at $V_{DD}$. The node contact is an n$^+$ region in a p-type body at 0 V. Junction leakage pulls the node toward 0 V, so it degrades a stored 1 and not a stored 0. I therefore follow the stored 1. Currents that discharge it count as positive, $q$ is the elementary charge and $k$ is Boltzmann's constant.

## Critical charge

Suppose the node has dropped to $V$ when the cell is read. The access transistor joins node and bitline until they share a potential $V_f$, and I let it inject no charge of its own. The plate potential is fixed, so its contribution cancels from the charge balance:

$$C_sV+C_b\frac{V_{DD}}2=(C_s+C_b)V_f .$$

Subtracting $V_{DD}/2$ from $V_f$ gives the signal

$$\delta V=V_f-\frac{V_{DD}}2=\frac{C_s}{C_s+C_b}\left(V-\frac{V_{DD}}2\right).$$

The requirement $\delta V\ge\delta V_{\min}$ sets the lowest readable node voltage,

$$V_{\min}=\frac{V_{DD}}2+\left(1+\frac{C_b}{C_s}\right)\delta V_{\min}.$$

The allowed droop is $\Delta V=V_{DD}-V_{\min}$. I define the critical charge as the largest charge the node may lose:

$$Q_{crit}=C_s\,\Delta V=\frac{C_sV_{DD}}2-(C_s+C_b)\,\delta V_{\min}.$$

It is positive when $\delta V_{\min}<C_sV_{DD}/[2(C_s+C_b)]$, which I assume from here on.

## Leakage of a diffusion-limited junction

Diffusion-limited means that I leave out generation in the depletion region. I also leave out the hole current from the n$^+$ side. The body is nondegenerate with hole density $N_A$, so its equilibrium electron density is $n_0=n_i^2/N_A$, where $n_i$ is the intrinsic density.

Let $x$ run from the depletion edge into a neutral body much longer than the diffusion length $L=\sqrt{D\tau}$, with electron diffusivity $D$ and lifetime $\tau$. Steady state requires

$$\frac{d^2n}{dx^2}=\frac{n-n_0}{L^2},\qquad n(0)=n_0e^{-qV/kT},\qquad n(\infty)=n_0 ,$$

where $V$ is the reverse bias. The solution is

$$n(x)=n_0-n_0\left(1-e^{-qV/kT}\right)e^{-x/L}.$$

Its slope at $x=0$, multiplied by $qD$ and the junction area $A_j$, gives the leakage

$$I=I_s\left(1-e^{-qV/kT}\right),\qquad I_s=\frac{qA_jD\,n_i^2}{L N_A}.$$

While the node falls from $V_{DD}$ to $V_{\min}$, the current lies between $I_s(1-\epsilon)$ and $I_s$, with $\epsilon=e^{-qV_{\min}/kT}$. The time to lose $Q_{crit}$ therefore obeys

$$\frac{Q_{crit}}{I_s}\le t\le\frac{Q_{crit}}{I_s(1-\epsilon)} .$$

For $\epsilon\ll1$ this closes on

$$t_{ret}=\frac{Q_{crit}}{I_{leak}},\qquad I_{leak}=I_s .$$

## Temperature scaling

The intrinsic density obeys $n_i^2=N_cN_v\,e^{-E_g/kT}$, where $N_c$ and $N_v$ are the effective densities of states and $E_g$ is the gap. The current thus carries the full gap in its exponent.

I define the activation energy by the local slope $E_a=kT^2\,d\ln I_s/dT$. If $E_g$ is constant and the prefactor varies as $T^m$, this gives

$$E_a=E_g+mkT .$$

My model takes $m=0$, so $E_a=E_g$ is constant. With a reference temperature $T_0$ and $t_0=t_{ret}(T_0)$,

$$t_{ret}(T)=t_0\exp\left[\frac{E_a}{k}\left(\frac1T-\frac1{T_0}\right)\right].$$

To halve the retention time I need a step $\Delta T$ with

$$\frac1T-\frac1{T+\Delta T}=\frac{k\ln2}{E_a}.$$

The left side equals $\Delta T/[T(T+\Delta T)]$. Solving for the step gives

$$\Delta T=\frac{\delta T}{1-\delta T/T},\qquad \delta T=\frac{kT^2\ln2}{E_a},$$

for $\delta T<T$. To first order in $\delta T/T$ the halving step is $\delta T$ itself:

$$\boxed{\Delta T\simeq\frac{kT^2\ln2}{E_a}}$$

The same quantity gives the local rate without expansion, $d\log_2 t_{ret}/dT=-1/\delta T$. Successive halvings are equally spaced in $1/T$, so their steps in $T$ grow as the cell gets hotter.

If the refresh interval is $t_{REF}$, the stored 1 survives as long as $t_{ret}(T)\ge t_{REF}$. Setting the two equal gives the highest permitted temperature,

$$\frac1{T_{\max}}=\frac1{T_0}-\frac{k}{E_a}\ln\frac{t_0}{t_{REF}} .$$

## Allowed dielectric leakage

Now let a current density $J$, averaged over the refresh interval, flow through the capacitor dielectric of electrode area $A$. The equivalent oxide thickness (EOT) is defined with the reference relative permittivity $\kappa_{ref}=$ 3.9. For a uniform field,

$$C_s=\frac{\kappa_{ref}\varepsilon_0A}{\mathrm{EOT}} .$$

If the dielectric is the sole leakage path, the lost charge must satisfy $JAt_{REF}\le C_s\Delta V$. The area cancels:

$$\boxed{J\le J_{\max}=\frac{\kappa_{ref}\varepsilon_0\,\Delta V}{\mathrm{EOT}\;t_{REF}}}$$

This independence of area holds at fixed $\Delta V$, which means fixed $C_b/C_s$ when the voltages are fixed. If I instead keep $C_b$ fixed while changing $A$, inserting $\Delta V$ gives

$$J_{\max}=\frac{\kappa_{ref}\varepsilon_0}{\mathrm{EOT}\;t_{REF}}\left(\frac{V_{DD}}2-\delta V_{\min}\right)-\frac{C_b\,\delta V_{\min}}{A\,t_{REF}},$$

and a smaller capacitor then has a tighter limit.

When the junction leaks as well, the two currents share one budget, $I_s+JA\le Q_{crit}/t_{REF}$. Since $I_s=Q_{crit}/t_{ret}$, with $t_{ret}$ the retention time for junction leakage alone, the dielectric may use

$$J\le J_{\max}\left(1-\frac{t_{REF}}{t_{ret}}\right).$$

## Numerical illustration: a hot, diffusion-limited cell

I start at 125 °C, or $T_0=$ 398.15 K, with the given $E_a=$ 1.12 eV. The refresh interval is set to 32 ms. The model cell has these assumed parameters:

| Assumed parameter | Value |
|---|---:|
| $C_s$ | 10 fF |
| $C_b$ | 30 fF |
| $V_{DD}$ | 1.1 V |
| $\delta V_{\min}$ | 0.08 V |
| $I_s(T_0)$ | 10 fA |
| EOT | 0.5 nm |

**Charge budget.** The lowest readable node voltage is 0.870 V, which leaves a droop of 0.230 V. The critical charge is 2.30 fC.

**Retention at the starting temperature.** Dividing by the leakage gives $t_0=$ 230 ms.

**Halving step.** The first-order formula gives 8.45 K, and the full expression gives 8.64 K.

**A hotter operating point.** At 140 °C the retention time has fallen to 70.3 ms, still longer than the refresh interval.

**Dielectric limit.** With no junction leakage, the dielectric could carry 4.96 × 10⁻⁵ A/cm². At 140 °C the junction takes part of the budget, and 2.70 × 10⁻⁵ A/cm² remains.

**Temperature limit.** With no dielectric leakage, retention equals the refresh interval at $T_{\max}=$ 424 K, or 151 °C. There the junction uses the whole charge budget. The saturation parameter $\epsilon$ rises with temperature, and at this upper end it is 4.5 × 10⁻¹¹, so $t_{ret}=Q_{crit}/I_s$ is justified for the model over the whole range from $T_0$ to $T_{\max}$.